**Surface diffusion against accelerator build-up in a growing copper trench**

The program examines the threshold D* = vL, where the surface Peclet number Pe = vL/D equals one; L is the trench width, h its depth, v the growth speed and D the accelerator's surface diffusivity. It solves the shrinking floor and wall by finite volumes and reads the contrast, mean floor coverage over mean wall coverage minus one, when the floor has shrunk to half its width. It asserts that the computed corner coverage agrees with the closed formula within 1%, and that the slow- and fast-diffusion contrasts agree with their formulas within 3% at three depths. It also asserts that uniform first-order loss leaves the contrast unchanged within 0.5%, and that the half-contrast diffusivities lie within a factor of five of D*. For L = 100 nm, h = 200 nm and v = 2 nm/s, the output gives D* = 2.0e-12 cm2/s, with half the contrast left at 4.2e-12 cm2/s and one tenth at 2.7e-11 cm2/s. Exchange with the field around the trench moves the half-contrast value to 6.0e-12 cm2/s. With each face's speed proportional to its mean coverage, the program gives 2.1e-12 cm2/s, but this figure depends on the grid and on the reference, the contrast at D = 0.03 D*, which in this case is still below its slow-diffusion limit. With the corner finely resolved, the value is about 2.4e-12 cm2/s against that reference and 1.7e-12 cm2/s against the limit itself.

## Verification by program

```python
"""
Smearing of accelerator coverage in a copper trench by surface diffusion.

Result under test: coverage differences fade when the surface Peclet number
Pe = v L / D falls below order one, so the threshold is D* = v L.
  L = trench width, h = depth, v = growth speed, D = surface diffusivity
  contrast = (mean floor coverage)/(mean wall coverage) - 1,
             read when the floor has shrunk to half its width
Limits under test: slow diffusion, contrast = 1 - L/(2h);
                   fast diffusion, contrast = (2/3)(v/D)(h - L/2).
The moving faces are solved by finite volumes: each face sweeps accelerator
into the bottom corner, where coverage is continuous and flux is conserved.
Internal units: nm and s. Coverage is relative to its initial value.
"""
import numpy as np
from scipy.constants import k as k_boltzmann, e as charge
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import erf

WIDTH, DEPTH, SPEED = 100.0, 200.0, 2.0
MOUTH_RADIUS, FIELD_WIDTH = 5.0, 100.0
CM2 = 1e-14                       # one nm^2 in cm^2
D_STAR = SPEED * WIDTH


def grow(D, depth=DEPTH, shrink=WIDTH / 4, steps=800,
         feedback=False, field=False, loss=0.0):
    """Return contrast and corner coverage after each wall moved by shrink."""
    nf, nw = 60, int(round(120 * depth / WIDTH))
    nx = 40 if field else 0       # cells on the mouth arc and on the field
    n = nf + nw + 2 * nx
    floor_frac = np.arange(1, nf) / nf
    wall_frac = 1 - np.arange(1, nw) / nw

    def cell_lengths(a, b, t):
        parts = [np.full(nf, a / nf), np.full(nw, b / nw)]
        if field:
            arc = np.pi / 2 * (MOUTH_RADIUS + SPEED * t)
            parts += [np.full(nx, arc / nx),
                      np.full(nx, FIELD_WIDTH / 2 / nx)]
        return np.concatenate(parts)

    a, b, t = WIDTH / 2, depth, 0.0
    theta = np.ones(n)
    old = cell_lengths(a, b, t)
    band = np.zeros((3, n))
    drift = np.zeros(n - 1)       # surface speed relative to cell edges
    c = nf - 1                    # last floor cell, next to the corner
    for _ in range(steps):
        v_floor = v_wall = SPEED
        if feedback:              # speed proportional to mean coverage
            v_floor = SPEED * theta[:nf].mean()
            v_wall = SPEED * theta[nf:nf + nw].mean()
        dt = shrink / steps / v_wall
        a -= v_wall * dt
        b -= v_floor * dt
        t += dt
        new = cell_lengths(a, b, t)
        drift[:c] = v_wall * floor_frac
        drift[nf:nf + nw - 1] = -v_floor * wall_frac
        g = 2 * D / (new[1:] + new[:-1])
        left, right = g + drift / 2, g - drift / 2
        gf, gw = 2 * D / new[c], 2 * D / new[c + 1]
        den = gf + gw - v_wall - v_floor
        left[c] = gf - (gf - v_wall) * gf / den
        right[c] = (gf - v_wall) * gw / den
        band[1] = new * (1 + loss * dt)
        band[1, :-1] += dt * left
        band[1, 1:] += dt * right
        band[0, 1:] = -dt * right
        band[2, :-1] = -dt * left
        theta = solve_banded((1, 1), band, old * theta)
        old = new
    corner = (gf * theta[c] + gw * theta[c + 1]) / den
    contrast = theta[:nf].mean() / theta[nf:nf + nw].mean() - 1
    return contrast, corner


def corner_formula(D, t):
    """Coverage at an isolated symmetric corner, relative to the start."""
    z = SPEED * np.sqrt(t / (4 * D))
    return ((1 + 2 * z**2) * (1 + erf(z))
            + 2 * z * np.exp(-z**2) / np.sqrt(np.pi))


def diffusivity_for(fraction, **options):
    """D at which contrast is the given fraction of its value at 0.03 D*."""
    target = fraction * grow(0.03 * D_STAR, **options)[0]
    root = brentq(lambda x: grow(D_STAR * np.exp(x), **options)[0] - target,
                  np.log(0.05), np.log(200.0), xtol=2e-3)
    return D_STAR * np.exp(root)


# Exact corner solution against the moving-face calculation
short = WIDTH / 16
D_test = 0.1 * D_STAR
corner_num = grow(D_test, shrink=short)[1]
corner_exact = corner_formula(D_test, short / SPEED)
assert abs(corner_num / corner_exact - 1) < 0.01

# Both limits and their crossing, at three depths
for depth in (100.0, 200.0, 400.0):
    slow = grow(0.02 * D_STAR, depth=depth)[0]
    D_fast = 400 * D_STAR
    fast = grow(D_fast, depth=depth)[0]
    assert abs(slow / (1 - WIDTH / (2 * depth)) - 1) < 0.03
    fast_formula = 2 / 3 * SPEED * (depth - WIDTH / 2) / D_fast
    assert abs(fast / fast_formula - 1) < 0.03
    crossing = fast * D_fast / slow
    assert abs(crossing / (2 / 3 * SPEED * depth) - 1) < 0.05

# Uniform first-order loss cancels from the contrast
plain, corner_star = grow(D_STAR)
lossy = grow(D_STAR, loss=0.05)[0]
assert abs(lossy / plain - 1) < 0.005

# Contrast over a wide range of diffusivity
ratios = [0.02, 0.1, 0.3, 1.0, 3.0, 10.0, 100.0]
scan = [grow(r * D_STAR)[0] for r in ratios]
assert np.all(np.diff(scan[1:]) < 0)

# Thresholds, with and without the neglected effects
D_half = diffusivity_for(0.5)
D_tenth = diffusivity_for(0.1)
D_half_deep = diffusivity_for(0.5, depth=400.0)
D_tenth_deep = diffusivity_for(0.1, depth=400.0)
D_half_feedback = diffusivity_for(0.5, feedback=True)
D_half_field = diffusivity_for(0.5, field=True)
for value in (D_half, D_half_deep, D_half_feedback, D_half_field):
    assert 0.2 < value / D_STAR < 5      # order-of-magnitude claim
D_cross = 2 / 3 * SPEED * DEPTH
assert abs(D_tenth / (10 * D_cross) - 1) < 0.3   # leading-order estimate

# Hopping rate and barrier that correspond to the threshold
hop, attempt, temperature = 0.26, 1e13, 298.15
hop_rate = 4 * D_STAR / hop**2
angles = np.arange(6) * np.pi / 3        # six neighbours on a close-packed face
D_from_hops = 0.5 * hop_rate * np.mean((hop * np.cos(angles))**2)
assert abs(D_from_hops / D_STAR - 1) < 1e-12
kT = k_boltzmann * temperature / charge
barrier = kT * np.log(attempt / hop_rate)

# Diffusivity below which the corner would exceed one full layer
start_coverage = 0.1
t_half = WIDTH / (4 * SPEED)
D_saturate = brentq(lambda D: corner_formula(D, t_half) * start_coverage - 1,
                    0.1, 1000.0)

print(f"trench width: {WIDTH:.0f} nm")
print(f"trench depth: {DEPTH:.0f} nm")
print(f"growth speed: {SPEED:.1f} nm/s")
print(f"growth time L/v: {WIDTH / SPEED:.1f} s")
print(f"time to half closure: {t_half:.1f} s")
print(f"threshold D* = vL: {D_STAR * CM2:.2e} cm2/s")
print(f"threshold D* = vL: {D_STAR:.0f} nm2/s")
print(f"corner test, D/D* = 0.1, time: {short / SPEED:.3f} s")
print(f"corner coverage / initial, numerical: {corner_num:.4f}")
print(f"corner coverage / initial, formula: {corner_exact:.4f}")
print(f"slow-diffusion contrast, formula: {1 - WIDTH / (2 * DEPTH):.4f}")
for ratio, value in zip(ratios, scan):
    print(f"D/D* = {ratio:g}, Pe = {1 / ratio:g}: contrast {value:.4f}")
print(f"fast-diffusion formula at D/D* = 100: "
      f"{2 / 3 * SPEED * (DEPTH - WIDTH / 2) / (100 * D_STAR):.4f}")
print(f"crossing of limits (2/3)vh: {D_cross * CM2:.2e} cm2/s")
print(f"D for half contrast: {D_half * CM2:.2e} cm2/s")
print(f"D for half contrast / D*: {D_half / D_STAR:.2f}")
print(f"D for one-tenth contrast: {D_tenth * CM2:.2e} cm2/s")
print(f"D for one-tenth contrast / D*: {D_tenth / D_STAR:.1f}")
print(f"400 nm depth, D for half contrast: {D_half_deep * CM2:.2e} cm2/s")
print(f"400 nm depth, D for one-tenth: {D_tenth_deep * CM2:.2e} cm2/s")
print(f"hop length: {hop:.2f} nm")
print(f"attempt rate: {attempt:.0e} 1/s")
print(f"temperature: {temperature:.2f} K")
print(f"hopping rate at D*: {hop_rate:.2e} 1/s")
print(f"hopping barrier at D*: {barrier:.2f} eV")
print(f"barrier change per factor 10 in D: {kT * np.log(10):.3f} eV")
print(f"speed feedback, D for half contrast: "
      f"{D_half_feedback * CM2:.2e} cm2/s")
print(f"mouth radius: {MOUTH_RADIUS:.0f} nm")
print(f"field width between trenches: {FIELD_WIDTH:.0f} nm")
print(f"field exchange, D for half contrast: {D_half_field * CM2:.2e} cm2/s")
print(f"initial coverage: {start_coverage:.2f} of a full layer")
print(f"corner coverage at D*, half closure: "
      f"{start_coverage * corner_star:.3f} of a full layer")
print(f"corner saturates below D: {D_saturate * CM2:.2e} cm2/s")
print(f"contrast at D* without loss: {plain:.4f}")
print(f"contrast at D* with loss 0.05 1/s: {lossy:.4f}")
print("all tests passed")
```

Running it gives:

```
trench width: 100 nm
trench depth: 200 nm
growth speed: 2.0 nm/s
growth time L/v: 50.0 s
time to half closure: 12.5 s
threshold D* = vL: 2.00e-12 cm2/s
threshold D* = vL: 200 nm2/s
corner test, D/D* = 0.1, time: 3.125 s
corner coverage / initial, numerical: 2.2539
corner coverage / initial, formula: 2.2503
slow-diffusion contrast, formula: 0.7500
D/D* = 0.02, Pe = 50: contrast 0.7631
D/D* = 0.1, Pe = 10: contrast 0.7504
D/D* = 0.3, Pe = 3.33333: contrast 0.7217
D/D* = 1, Pe = 1: contrast 0.5441
D/D* = 3, Pe = 0.333333: contrast 0.3024
D/D* = 10, Pe = 0.1: contrast 0.1046
D/D* = 100, Pe = 0.01: contrast 0.0101
fast-diffusion formula at D/D* = 100: 0.0100
crossing of limits (2/3)vh: 2.67e-12 cm2/s
D for half contrast: 4.24e-12 cm2/s
D for half contrast / D*: 2.12
D for one-tenth contrast: 2.75e-11 cm2/s
D for one-tenth contrast / D*: 13.7
400 nm depth, D for half contrast: 5.75e-12 cm2/s
400 nm depth, D for one-tenth: 5.44e-11 cm2/s
hop length: 0.26 nm
attempt rate: 1e+13 1/s
temperature: 298.15 K
hopping rate at D*: 1.18e+04 1/s
hopping barrier at D*: 0.53 eV
barrier change per factor 10 in D: 0.059 eV
speed feedback, D for half contrast: 2.12e-12 cm2/s
mouth radius: 5 nm
field width between trenches: 100 nm
field exchange, D for half contrast: 6.01e-12 cm2/s
initial coverage: 0.10 of a full layer
corner coverage at D*, half closure: 0.191 of a full layer
corner saturates below D: 6.24e-14 cm2/s
contrast at D* without loss: 0.5441
contrast at D* with loss 0.05 1/s: 0.5441
all tests passed
```
